**Ballistic resistance of a nondegenerate two-dimensional channel**

The program tests R W = √(2π m kT)/(n e²), where R is the two-terminal resistance, W the width, m the effective mass, kT the thermal energy and n the sheet density. Direct sums over k-space assert the density, the one-way flux and the conductance, and show that R W at fixed dilute density is the same for total degeneracies g of 2, 4 and 12. At high filling they assert the change to a g^(−1/2) law. Further assertions cover rotated anisotropic valleys, hard-wall subbands, finite voltage, scattering, nonparabolicity and transmission through a parabolic barrier. For m = 0.5 electron masses, 300 K and 10¹² cm⁻², the output gives 424 Ω µm from the formula and 432 Ω µm with Fermi statistics for two valleys. At 10¹³ cm⁻² the values for one, two and six valleys spread from 59.1 to 45.1 Ω µm, so the independence is lost as the band fills. The output also sizes neglected effects: in a rough semiclassical estimate with an energy-independent mean free path, scattering at a mobility of 50 cm²/Vs adds 1248 Ω µm over 10 nm, and a 0.15 eV contact barrier crossed by thermionic flow alone gives about 13,000 Ω µm.

## Program and output

```python
"""
Result under test: a ballistic, nondegenerate, parabolic 2D channel has
    R W = sqrt(2 pi m kT) / (n e^2)
at linear response, independent of valley degeneracy at fixed density n.
R: two-terminal resistance, W: width, m: effective mass, kT: thermal energy,
n: sheet density, g: spin times valley degeneracy, mu: chemical potential
measured from the band edge, N = g m kT/(2 pi hbar^2), u = n/N.
Algebra is in atomic units (hbar = e = electron mass = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
VELOCITY = sc.physical_constants["atomic unit of velocity"][0]
OHM_UM = sc.hbar / sc.e**2 * BOHR * 1e6   # atomic unit of R W in ohm um


def ideal_rw(n, m, kT):
    return np.sqrt(2 * np.pi * m * kT) / n


def band_density(g, m, kT):
    return g * m * kT / (2 * np.pi)


def sheet(mu, kT, inverse_mass, g, points=801):
    """Direct k-space sums: density, forward flux, ballistic conductance
    per width, and the sum of vx^2/|v| times (-df/dE)."""
    heavy = 1 / np.linalg.eigvalsh(inverse_mass)[0]
    kmax = np.sqrt(2 * heavy * (max(mu, 0) + 30 * kT))
    k = np.linspace(-kmax, kmax, points)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    vx = inverse_mass[0, 0] * kx + inverse_mass[0, 1] * ky
    vy = inverse_mass[1, 0] * kx + inverse_mass[1, 1] * ky
    f = expit((mu - 0.5 * (kx * vx + ky * vy)) / kT)
    slope = f * (1 - f) / kT
    forward = np.maximum(vx, 0)
    speed = np.hypot(vx, vy) + 1e-300
    cell = g * (k[1] - k[0])**2 / (2 * np.pi)**2
    return (cell * f.sum(), cell * (forward * f).sum(),
            cell * (forward * slope).sum(),
            cell * (vx**2 / speed * slope).sum())


def degeneracy_factor(u):
    """Exact R W over the nondegenerate formula, at u = n/N."""
    eta = u + np.log(-np.expm1(-u))
    edge = np.sqrt(max(eta, 0))
    end = np.sqrt(max(eta, 0) + 40)
    integral = quad(lambda y: expit(eta - y*y), 0, end,
                    points=[edge] if edge > 0 else None, limit=300)[0]
    return u / (2 / np.sqrt(np.pi) * integral)


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


# Example: round parameters, rough regime of a monolayer dichalcogenide FET
mass, temperature, spins, valleys = 0.5, 300.0, 2, 2
density_cm2, length_nm = 1e12, 10.0
g = spins * valleys
kT_eV = sc.k * temperature / sc.e
kT = kT_eV / HARTREE_EV
per_cm2 = 1e4 * BOHR**2
n = density_cm2 * per_cm2
N = band_density(g, mass, kT)
iso = np.eye(2) / mass

# Density, flux and conductance from k-space sums in the dilute limit
dens, flux, cond, cosine_sum = sheet(-10 * kT, kT, iso, g)
assert close(dens, N * np.exp(-10), 5e-4)
assert close(flux, dens * np.sqrt(kT / (2 * np.pi * mass)), 5e-4)
assert close(cond, g * np.exp(-10) * np.sqrt(mass * kT)
             / (2 * np.pi)**1.5, 5e-4)
assert close(1 / cond, ideal_rw(dens, mass, kT), 5e-4)


# Fixed density: independent of g when dilute, g^(-1/2) when degenerate
def rw_at_density(target, degeneracy):
    def mismatch(eta):
        return np.log(sheet(eta * kT, kT, iso, degeneracy)[0] / target)
    eta = brentq(mismatch, -15, 90, xtol=1e-7)
    return 1 / sheet(eta * kT, kT, iso, degeneracy)[2]


dilute = 1e-3 * band_density(2, mass, kT)
for degeneracy in (2, 4, 12):
    assert close(rw_at_density(dilute, degeneracy),
                 ideal_rw(dilute, mass, kT), 1e-3)
dense = 10 * band_density(12, mass, kT)
assert close(rw_at_density(dense, 2) / rw_at_density(dense, 12),
             np.sqrt(6), 1e-2)

# Degeneracy factor: against the k-space sum and in both limits
dens1, _, cond1, _ = sheet(0.5 * kT, kT, iso, g)
assert close(1 / cond1 / ideal_rw(dens1, mass, kT),
             degeneracy_factor(dens1 / N), 5e-4)
assert close(dens1, N * np.log1p(np.exp(0.5)), 5e-4)
first_order = 1 / np.sqrt(2) - 0.5
assert close((degeneracy_factor(0.01) - 1) / 0.01, first_order, 2e-2)
assert close(degeneracy_factor(200.0), np.sqrt(np.pi * 200) / 2, 1e-3)

# A rotated anisotropic valley in a channel much wider than it is long:
# only the xx inverse mass matters
angle = 0.6
turn = np.array([[np.cos(angle), -np.sin(angle)],
                 [np.sin(angle), np.cos(angle)]])
tensor = turn @ np.diag([1 / 0.4, 1 / 1.0]) @ turn.T
dens2, _, cond2, _ = sheet(-10 * kT, kT, tensor, 2)
assert close(1 / cond2, ideal_rw(dens2, 1 / tensor[0, 0], kT), 1e-3)
# Two unlike valleys add as density-weighted conductances
tensor_b = turn.T @ turn.T @ np.diag([1 / 0.4, 1.0]) @ turn @ turn
dens3, _, cond3, _ = sheet(-10 * kT, kT, tensor_b, 2)
summed = (dens2 * np.sqrt(tensor[0, 0]) + dens3 * np.sqrt(tensor_b[0, 0]))
assert close(cond2 + cond3, summed / np.sqrt(2 * np.pi * kT), 1e-3)

# Narrow hard-wall channel: the same ratio with the line density
width = 60.0
k_line = np.linspace(-12, 12, 4001) * np.sqrt(mass * kT)
line_density = line_conductance = 0.0
for j in range(1, 80):
    bottom = (np.pi * j / width)**2 / (2 * mass)
    occupation = expit(-12 - (bottom + k_line**2 / (2 * mass)) / kT)
    line_density += (g * occupation.sum() * (k_line[1] - k_line[0])
                     / (2 * np.pi))
    line_conductance += g / (2 * np.pi) * expit(-12 - bottom / kT)
assert close(1 / line_conductance, ideal_rw(line_density, mass, kT), 1e-4)


# Finite voltage at fixed density
def bias_factor(x):
    return (x / 2) / np.tanh(x / 2)


source = sheet(-9 * kT, kT, iso, g)
drain = sheet(-11 * kT, kT, iso, g)
chord = 2 * kT / (source[1] - drain[1])
mean_density = (source[0] + drain[0]) / 2
assert close(chord, ideal_rw(mean_density, mass, kT) * bias_factor(2), 1e-3)

# Scattering: conductivity = lambda G/W with tau = 2 lambda/(pi |v|), and
# transmission lambda/(lambda + L), built up slab by slab for L = 3 lambda
assert close(2 / np.pi * cosine_sum, cond, 5e-4)
transmission, slabs = 1.0, 6000
reflect = 3.0 / slabs
for _ in range(slabs):
    transmission *= (1 - reflect) / (1 - (1 - transmission) * reflect)
assert close(transmission, 1 / (1 + 3.0), 1e-3)


# Tunnelling at a parabolic barrier top (energy in units of hbar omega)
def parabola_transmission(energy, reach=14.0):
    p = np.sqrt(reach**2 + 2 * energy)
    psi = p**-0.5 + 0j
    start = [psi, (1j * p - reach / (2 * p*p)) * psi]
    end = solve_ivp(lambda x, y: [y[1], -(x*x + 2 * energy) * y[0]],
                    (reach, -reach), start, method="DOP853",
                    rtol=1e-9, atol=1e-11).y[:, -1]
    incoming = (end[0] + (end[1] - reach / (2 * p*p) * end[0])
                / (1j * p)) / 2
    return 1 / (p * abs(incoming)**2)


for energy in (-0.3, 0.0, 0.2):
    assert close(parabola_transmission(energy),
                 expit(2 * np.pi * energy), 5e-3)


def tunnel_factor(x):
    return x / np.sin(x)      # x = hbar omega/(2 kT), x < pi


u = n / N
mu_eV = kT_eV * np.log(np.expm1(u))
drop = -mu_eV / HARTREE_EV
length = length_nm * 1e-9 / BOHR
omega = np.sqrt(8 * drop / mass) / length
x_tunnel = omega / (2 * kT)
assert 0 < x_tunnel < np.pi
thermal = quad(lambda t: np.exp(-t) * expit(np.pi * t / x_tunnel),
               -60, 60, points=[0], limit=400)[0]
assert close(thermal, tunnel_factor(x_tunnel), 1e-5)

# Nonparabolic band k^2/(2m) = E(1 + E/gap), dilute limit
gap_eV = 1.8
a = kT_eV / gap_eV
modes = quad(lambda t: np.sqrt(t * (1 + a*t)) * np.exp(-t), 0, 60)[0]
states = quad(lambda t: (1 + 2*a*t) * np.exp(-t), 0, 60)[0]
band_factor = states * gamma(1.5) / modes
assert abs(band_factor - 1 - 1.25 * a) < 3e-4

# Example results and sizes of neglected effects
rw = ideal_rw(n, mass, kT) * OHM_UM
rw_si = (np.sqrt(2 * np.pi * mass * sc.m_e * sc.k * temperature)
         / (density_cm2 * 1e4 * sc.e**2) * 1e6)
assert close(rw, rw_si, 1e-7)
mobility = 50.0
drift = (length_nm * 1e-9 / (density_cm2 * 1e4 * sc.e * mobility * 1e-4)
         * 1e6)
barrier_eV = 0.15
top_density = N * np.exp(-barrier_eV / kT_eV)
barrier_rw = ideal_rw(top_density, mass, kT) * OHM_UM
upper_eV, upper_valleys = 0.15, 6
upper = upper_valleys / valleys * np.exp(-upper_eV / kT_eV)
voltage, hot, heavy_mass, oxide = 0.05, 400.0, 0.6, 3.9
field = density_cm2 * 1e4 * sc.e / (oxide * sc.epsilon_0) * 1e-8

print(f"effective mass: {mass:.2f} electron masses")
print(f"temperature: {temperature:.0f} K")
print(f"spin degeneracy: {spins}, valley degeneracy: {valleys}")
print(f"sheet density n: {density_cm2:.2e} cm^-2")
print(f"channel length: {length_nm:.1f} nm")
print(f"thermal energy kT: {kT_eV:.5f} eV")
print(f"band density N: {N / per_cm2:.3e} cm^-2")
print(f"filling u = n/N: {u:.4f}")
print(f"chemical potential from band edge: {mu_eV:.4f} eV")
speed_cm = np.sqrt(2 * kT / (np.pi * mass)) * VELOCITY * 100
print(f"mean forward velocity: {speed_cm:.3e} cm/s")
print(f"ballistic R W, formula: {rw:.1f} ohm um")
print(f"ballistic R W, converted: {rw * 1e4:.3e} ohm angstrom")
print(f"half share per contact: {rw / 2:.1f} ohm um")
print(f"first-order degeneracy coefficient: {first_order:.4f}")
print(f"exact degeneracy factor: {degeneracy_factor(u):.4f}")
print(f"R W with exact statistics: {rw * degeneracy_factor(u):.1f} ohm um")
for table_density in (1e12, 1e13):
    table_n = table_density * per_cm2
    base = ideal_rw(table_n, mass, kT) * OHM_UM
    print(f"n = {table_density:.0e} cm^-2, formula: {base:.1f} ohm um")
    for gv in (1, 2, 6):
        filling = table_n / band_density(spins * gv, mass, kT)
        exact = base * degeneracy_factor(filling)
        print(f"  valleys {gv}: u = {filling:.4f}, "
              f"exact R W = {exact:.1f} ohm um")
print("Neglected effects, for the example's numbers:")
print(f"assumed mobility: {mobility:.0f} cm2/Vs")
print(f"added scattering resistance: {drift:.0f} ohm um")
print(f"ballistic plus scattering: {rw + drift:.0f} ohm um")
print(f"backscattering length: {length_nm * rw / drift:.2f} nm")
print(f"assumed contact barrier: {barrier_eV:.2f} eV")
print(f"density at barrier top: {top_density / per_cm2:.2e} cm^-2")
print(f"thermionic R W of that barrier: {barrier_rw:.0f} ohm um")
print(f"parabolic barrier quantum hbar omega: {omega * HARTREE_EV:.4f} eV")
print(f"tunnelling factor on conductance at fixed mu: {tunnel_factor(x_tunnel):.4f}")
print(f"test voltage: {voltage:.3f} V")
print(f"finite-voltage factor on R, dilute limit: {bias_factor(voltage / kT_eV):.4f}")
print(f"heavier transport mass: {heavy_mass:.2f} electron masses")
print(f"R factor for that mass: {np.sqrt(heavy_mass / mass):.4f}")
print(f"assumed gap for nonparabolicity: {gap_eV:.2f} eV")
print(f"nonparabolicity factor on R: {band_factor:.4f}")
print(f"assumed upper valleys: {upper_valleys} at {upper_eV:.2f} eV")
print(f"fraction of carriers in upper valleys: {upper / (1 + upper):.4f}")
hot_rw = ideal_rw(n, mass, kT * hot / temperature) * OHM_UM
print(f"formula R W at {hot:.0f} K: {hot_rw:.1f} ohm um")
print(f"assumed oxide relative permittivity: {oxide:.1f}")
print(f"gate-oxide field holding n: {field:.3f} MV/cm")
print("all assertions hold")
```

It prints:

```
effective mass: 0.50 electron masses
temperature: 300 K
spin degeneracy: 2, valley degeneracy: 2
sheet density n: 1.00e+12 cm^-2
channel length: 10.0 nm
thermal energy kT: 0.02585 eV
band density N: 1.080e+13 cm^-2
filling u = n/N: 0.0926
chemical potential from band edge: -0.0603 eV
mean forward velocity: 7.609e+06 cm/s
ballistic R W, formula: 424.1 ohm um
ballistic R W, converted: 4.241e+06 ohm angstrom
half share per contact: 212.1 ohm um
first-order degeneracy coefficient: 0.2071
exact degeneracy factor: 1.0192
R W with exact statistics: 432.3 ohm um
n = 1e+12 cm^-2, formula: 424.1 ohm um
  valleys 1: u = 0.1852, exact R W = 440.5 ohm um
  valleys 2: u = 0.0926, exact R W = 432.3 ohm um
  valleys 6: u = 0.0309, exact R W = 426.8 ohm um
n = 1e+13 cm^-2, formula: 42.4 ohm um
  valleys 1: u = 1.8520, exact R W = 59.1 ohm um
  valleys 2: u = 0.9260, exact R W = 50.7 ohm um
  valleys 6: u = 0.3087, exact R W = 45.1 ohm um
Neglected effects, for the example's numbers:
assumed mobility: 50 cm2/Vs
added scattering resistance: 1248 ohm um
ballistic plus scattering: 1672 ohm um
backscattering length: 3.40 nm
assumed contact barrier: 0.15 eV
density at barrier top: 3.26e+10 cm^-2
thermionic R W of that barrier: 13002 ohm um
parabolic barrier quantum hbar omega: 0.0271 eV
tunnelling factor on conductance at fixed mu: 1.0474
test voltage: 0.050 V
finite-voltage factor on R, dilute limit: 1.2939
heavier transport mass: 0.60 electron masses
R factor for that mass: 1.0954
assumed gap for nonparabolicity: 1.80 eV
nonparabolicity factor on R: 1.0179
assumed upper valleys: 6 at 0.15 eV
fraction of carriers in upper valleys: 0.0090
formula R W at 400 K: 489.7 ohm um
assumed oxide relative permittivity: 3.9
gate-oxide field holding n: 0.464 MV/cm
all assertions hold
```
